# Constraint counting in silica: when is the SiO2 network isostatic?

## Question

I am working on an exercise about silica as a chip dielectric. It asks me to count the bond-length and bond-angle constraints per SiO$_2$ unit, and to show that a fully connected network becomes isostatic when the soft angle at oxygen is left out.

One unit has three atoms, so I have 9 degrees of freedom. For the constraints I took 4 Si-O bonds, the 6 O-Si-O angles around the silicon, and one Si-O-Si angle on each of the two oxygens. That makes 12. Dropping the two oxygen angles leaves 10, not 9.

Where does the extra constraint come from? If the numbers do match, does that prove that the network has no floppy motions? And what entitles me to drop the oxygen angle, given that it does cost energy to bend?

## Answer

The extra constraint comes from the silicon angles. There are six of them, but only five can be varied independently.

### Setting up the count

Assume that every Si is bonded to four O, that every O bridges two Si, and that no Si-O-Si bridge is straight. This is what "fully connected" will mean here. A constraint is a bond length or bond angle that resists change. We ask about small displacements, to first order.

**Bond lengths.** A bond belongs to two atoms, so an atom with $r$ bonds is credited with $r/2$ stretching constraints. Silicon gets $4/2=2$ and each oxygen gets $2/2=1$:

$$
n_{\rm stretch}=2+2\times 1=4 .
$$

This agrees with your four bonds.

**Bond angles.** Around an atom with $r$ bonds, the bond directions are $r$ unit vectors $\mathbf n_i$. Each needs two angular coordinates, which makes $2r$ in all. Rotating all the directions together changes no angle between them, and there are three such rotations. If no other motion leaves the angles unchanged, the number of independent angles is

$$
n_{\rm bend}(r)=2r-3 .
$$

The "if" needs a proof. Suppose that small changes $\delta\mathbf n_i$ preserve all lengths and angles, so that for every pair, including $i=j$,

$$
\delta\mathbf n_i\cdot\mathbf n_j+\mathbf n_i\cdot\delta\mathbf n_j=0 .
$$

For silicon, choose three directions that do not lie in one plane. They form a basis, so there is one linear map $A$ with $\delta\mathbf n_i=A\mathbf n_i$ for these three. The condition above then says that $A$ is antisymmetric, and an antisymmetric map in three dimensions is an infinitesimal rotation. For the fourth direction and each basis vector $\mathbf n_j$,

$$
\delta\mathbf n_4\cdot\mathbf n_j=-\mathbf n_4\cdot A\mathbf n_j=(A\mathbf n_4)\cdot\mathbf n_j .
$$

Two vectors with the same products with all three basis vectors are equal, so $\delta\mathbf n_4=A\mathbf n_4$. The fourth bond takes part in the same rotation. Hence there are exactly three angle-preserving motions, and silicon has $2\times4-3=5$ independent angles. Once five of the six have been fixed to first order, the sixth cannot change.

A bent oxygen bridge has $r=2$ and $2\times2-3=1$ angle, as you assumed. A straight bridge is different: rotation about its own axis moves neither bond, so only two rotations are subtracted, and keeping the bridge straight takes $4-2=2$ conditions. This is why straight bridges were excluded from the full count.

### The two totals

With all angles counted,

$$
n_c=4+5+2\times1=11,\qquad 9-n_c=-2 .
$$

The unit is overconstrained by two. With the oxygen angles omitted,

$$
n_c=4+5=9,\qquad 9-n_c=0 .
$$

The degrees of freedom and the constraints now balance. This is the isostatic condition in Maxwell's sense.

The first total also follows from the average number of bonds per atom. If every atom has at least two bonds and all angles count, the constraints per atom are

$$
\frac{\langle r\rangle}{2}+2\langle r\rangle-3=\frac{5\langle r\rangle}{2}-3 .
$$

Setting this equal to 3 gives $\langle r\rangle=12/5=2.4$. Silica has $\langle r\rangle=(4+2+2)/3=8/3$, which is above 2.4. The formula gives $11/3$ constraints per atom, or 11 per unit. The 2.4 threshold therefore calls silica overconstrained because it includes the oxygen angle. It does not apply once that angle is free.

### The same result from rigid tetrahedra

An SiO$_4$ group has five atoms and 15 coordinates. Its four bond lengths and five independent angles remove 9, leaving 6: the three translations and three rotations of a rigid body.

If the angle at oxygen is free, a shared oxygen acts as a ball joint. Making two corners coincide takes 3 conditions. Each tetrahedron has four corners, each shared with one neighbour, so there are $4/2=2$ joints per tetrahedron:

$$
6-2\times3=0 .
$$

The tetrahedra are stiff and their joints turn freely, yet by this count the joint conditions are just as many as the rigid-body motions.

### Does a balanced count exclude floppy motions?

No. Let a network have $N$ coordinates and $C$ constraints, with five angles kept per silicon. To first order, the changes in the constrained quantities are a $C\times N$ matrix times the displacements. If the matrix has rank $R$, the number of displacements that violate no constraint is $Z=N-R$, and the number of redundant constraints is $S=C-R$. Subtracting the second equation from the first to eliminate $R$ gives

$$
Z=N-C+S .
$$

The simple count gives $N-C$, which equals $Z$ only if $S=0$. A balanced count therefore means $Z=S$, not $Z=0$.

In a periodic cell of fixed shape, the three uniform translations are always zero modes. So $Z\ge3$, and a balanced network must have at least three redundancies. Whether it has more depends on the geometry.

To see this on definite structures, I started from cubic cristobalite with a cell edge of 7.12 Å, where each oxygen lies midway between two silicons. For a disordered version, I moved each oxygen 0.456 Å sideways in a random direction and then gave every coordinate of every atom a further random shift of 0.05 Å (standard deviation). I differentiated the lengths and angles with respect to the coordinates and found the rank from the singular values of the matrix. The oxygen angle was omitted.

| Network | $N=C$ | Zero modes $Z$ |
|---|---:|---:|
| disordered, 8 Si | 72 | 3 |
| disordered, 64 Si | 576 | 3 |
| ideal, 8 Si | 72 | 12 |
| ideal, 64 Si | 576 | 48 |

The disordered cells have the three translations and nothing else. The ideal crystal has the same connectivity and the same balanced count, but many more zero modes, each matched by a redundant constraint. Its special geometry makes constraints repeat one another.

The result to state is therefore this: the network is isostatic by counting, and in these disordered examples the only zero modes that repeat with a cell of fixed shape are translations. Their number stays at three while the cell grows eightfold, so their share per unit falls.

This is not full rigidity. If the cell may also change shape, its six strains add six coordinates and no constraint, so $N-C=6$ and $Z\ge6$. Both disordered cells then have $Z=6$: three uniform strains, with the atoms readjusting, violate no constraint to first order. An infinite repetition of the disordered 8-Si cell also has zero modes at certain nonzero wave vectors, which a single cell cannot show.

Restoring the oxygen angles in the disordered 8-Si cell gives $C=8\times11=88$, still with $Z=3$. Then $S=3-72+88=19$. Sixteen of these redundancies are the excess of two per unit, and three accompany the translations.

### Why "fully connected" is needed

Cut one bridge by replacing its oxygen with two terminal oxygens, one on each silicon. There is one more atom, hence 3 more coordinates. The number of Si-O bonds is unchanged, since one oxygen with two bonds has become two oxygens with one bond each. Every silicon still has four neighbours and five independent angles. With $y$ cut bridges per silicon and the oxygen angle omitted, the surplus of freedom per unit is

$$
f=(9+3y)-9=3y .
$$

Any finite fraction of cut bridges makes the network underconstrained.

If the oxygen angle is kept, the outcome changes. A cut also removes one Si-O-Si angle, so the constraints number $11-y$ and

$$
f=(9+3y)-(11-y)=-2+4y .
$$

That count balances at $y=1/2$, when one bridge has been cut for every two silicons. The composition at which a silicate is isostatic thus depends on whether the oxygen angle is treated as a constraint.

In a finite cell with $k$ cuts and free oxygen angles, $Z=3k+S$. For the disordered 64-Si cell, the ranks give $Z=3$, 6 and 12 for $k=1$, 2 and 4. Hence $S=0$ in all three cases. The first cut uses up the three redundancies without adding a zero mode, and the later cuts add three each.

### What justifies dropping the oxygen angle?

This step is a physical approximation, based on the oxygen angle being much softer than the silicon angles. Take rough stiffnesses typical of silica: $K=6$ eV/rad$^2$ for O-Si-O and $K=1$ eV/rad$^2$ for Si-O-Si. For an isolated angle with energy $K(\theta-\theta_0)^2/2$, equipartition gives

$$
\tfrac12K\sigma^2=\tfrac12k_BT
\quad\Longrightarrow\quad
\sigma=\sqrt{\frac{k_BT}{K}} .
$$

At 1500 K, a rough temperature for the structure to freeze in, $k_BT=0.1293$ eV. Therefore

$$
\sigma_{\rm Si}=\sqrt{\frac{0.1293}{6}}=0.147\ {\rm rad}=8.4^\circ,
\qquad
\sigma_{\rm O}=\sqrt{\frac{0.1293}{1}}=0.360\ {\rm rad}=20.6^\circ .
$$

The second width is too large for the simple formula, because a bond angle cannot exceed 180° and the number of available directions varies as $\sin\theta$. Integrating the Boltzmann weight numerically with this factor, for rest angles of 109.5° and 147°, gives 8.3° and 17.1°. At 300 K the same integration gives 3.8° and 8.8°.

In this model of isolated angles, the oxygen angle spreads about twice as widely as the silicon angle. In a connected network the angles are coupled, which narrows both spreads and reduces the contrast, but the oxygen angle remains the wider one. That supports treating one as free and the other as fixed, but it is a difference of degree, and no sharp line separates the two.

The neglected stiffness still matters for vibrations. I gave the disordered skeleton the atomic masses of Si and O, a bond stiffness of 27 eV/Å$^2$ and the bending stiffnesses above, with every length and angle at rest in the starting structure. Diagonalizing the harmonic problem for 216 Si gives the mean energy of the softest tenth of the modes, translations excluded:

- 6.6 meV with the oxygen bending left out;
- 10.3 meV with it included.

The structure and the other stiffnesses are the same in both cases. Going from 64 to 216 Si shifted these values by $+0.3$ and $-0.1$ meV, and at 64 Si the first value varies by about 0.2 meV from one random sample to another. In this skeleton the omitted term thus raises the soft-mode energy by a little over half. The size of the rise depends on the stiffness assumed for the oxygen angle and on the structure: for 64 Si, relaxing the tetrahedra to a nearly regular shape lowers it from about 65 percent to between 30 and 45 percent, depending on how the relaxation is done. Free oxygen joints are a reasonable idealization for counting, but a poor one for computing low-frequency vibrations.

### A real oxide film

Hydroxyl groups break the assumption of full connection. Each cut bridge ends in two Si-OH groups, which amounts to adding one H$_2$O. I let each hydrogen ride on its oxygen and do not count its own motion. If $w$ is the mass fraction of OH,

$$
w=\frac{2y\,m_{\rm OH}}{m_{\rm SiO_2}+y\,m_{\rm H_2O}} .
$$

Multiplying by the denominator and collecting the terms in $y$ gives

$$
w\,m_{\rm SiO_2}=y\,(2m_{\rm OH}-w\,m_{\rm H_2O})
\quad\Longrightarrow\quad
y=\frac{w\,m_{\rm SiO_2}}{2m_{\rm OH}-w\,m_{\rm H_2O}} .
$$

Take 1 percent OH by weight as a rough value for a wet oxide deposited at low temperature. With masses in atomic mass units,

$$
y=\frac{0.01\times60.08}{2\times17.01-0.01\times18.02}=0.0178,
\qquad
f=3y=0.053 .
$$

This surplus is 0.59 percent of the 9 degrees of freedom in a connected unit. A dense thermally grown oxide is much drier, and $f$ falls nearly in proportion to the OH content, so such a film lies closer to the isostatic count. Real films can also contain pores, other impurities and built-in stress, which this estimate leaves out. The skeleton used above has the connectivity of silica, but its tetrahedra, whose O-Si-O angles scatter by about 16°, are more distorted than those in real glass, so its vibrational energies show the size of an effect and are not predictions for a film.

For your exercise, the correction is to replace 6 silicon angles by 5. Your total of 12 becomes 11, and your 10 becomes 9.
